\section*{Closure time of a selectively grown stripe between stationary facets}

\section{Geometry and supply}

\textbf{Q.} A crystal stripe grows through a window in a mask. Two inclined side facets start at the window edges, and the flat top between them narrows until it disappears. I would estimate the closure time by dividing the final height by the growth rate measured on a flat wafer. Why should anything else be needed?

\textbf{A.} That estimate assumes that the top rises at the flat-wafer rate throughout. Whether it does depends on what happens to the material that lands on the facets, so the geometry and the supply must be fixed first.

Consider a cross-section perpendicular to a long stripe. The window has width $L$, and each facet makes an angle $a$ with the substrate, $0<a<90^\circ$. Let $h$ be the height of the flat top above the upper edge of the mask. Time starts at $h=0$, when the crystal is level with that edge and flat over the full width. The facets are stationary: their planes do not move along their normals, although each facet becomes longer as the top rises.

At height $h$ each facet has moved inward by $h/\tan a$ from its foot. The top therefore has width
\begin{equation}
w=L-\frac{2h}{\tan a}. \label{eq:width}
\end{equation}
It vanishes at the height
\begin{equation}
H=\frac{L\tan a}{2}. \label{eq:peak}
\end{equation}

\textbf{Q.} And the supply? A thickness rate is defined for a flat film, and this crystal soon stops being flat.

\textbf{A.} Let $F$ be the volume of crystal that the supply can form per unit window area and unit time. In the cross-section, the supplied area per unit time is $FL$. I take it as constant. For arrivals along the vertical this follows from geometry, because the inclined surfaces and the top together always cover the projected width $L$. For delivery by diffusion through a gas it is an assumption about the total supply to the stripe. It is reasonable in a large, dense array of stripes, provided that transport through the gas limits the supply per period. With a gas layer of thickness $\delta$, gas diffusivity $D$, surface rate constant $k$ and period $\Lambda$, this needs $\beta=k\delta L/(D\Lambda)\gg1$. It fails for a narrow stripe near unmasked wafer, where the local gas concentration is nearly fixed and the uptake grows with the true surface area of the crystal.

\section{The closure time}

\textbf{Q.} Then let all the material on the facets migrate to the top. What does the balance give?

\textbf{A.} The facets consume nothing, and I also assume that nothing desorbs. The whole supply then raises the top. I further assume that it spreads evenly, so that the top stays flat. This needs a migration length on the top of about $L/2$ or more. In a steady diffusion estimate the edges grow at most about 7\% faster than the centre for a length $L/2$, 28\% faster for $L/4$ and 2.5 times as fast for $L/10$, so a short length gives ridges along the edges. A rise $dh$ adds the area $w\,dh$, apart from a term of order $(dh)^2$, so
\begin{equation}
w\frac{dh}{dt}=FL. \label{eq:balance}
\end{equation}
Insert \eqref{eq:width} and integrate from $h=0$ at $t=0$:
\begin{equation}
\int_0^h\left(L-\frac{2h'}{\tan a}\right)dh'
=Lh-\frac{h^2}{\tan a}=FLt. \label{eq:area}
\end{equation}
Multiplication by $\tan a$ and rearrangement give
\begin{equation}
h^2-L\tan a\,h+FLt\tan a=0 .
\end{equation}
Of the two roots, the one with the minus sign satisfies $h(0)=0$:
\begin{align}
h&=\frac{L\tan a-\sqrt{L^2\tan^2a-4FLt\tan a}}{2}\nonumber\\
&=H\left(1-\sqrt{1-\frac{4Ft}{L\tan a}}\right).
\end{align}
The top closes when $h=H$, that is, when the square root vanishes. This happens at
\begin{equation}
T=\frac{L\tan a}{4F}. \label{eq:T}
\end{equation}
In terms of $T$, the height, width and top rate are
\begin{equation}
h=H\left(1-\sqrt{1-\frac tT}\right),\quad
w=L\sqrt{1-\frac tT},\quad
\frac{dh}{dt}=\frac{F}{\sqrt{1-t/T}}. \label{eq:history}
\end{equation}
The width follows from \eqref{eq:width}, since $2H/\tan a=L$. The rate follows from \eqref{eq:balance}.

\textbf{Q.} My estimate was $H/F$, which is twice your result. Can you show the factor of two without solving a quadratic equation?

\textbf{A.} The finished crystal is a triangle of area $LH/2$, filled at the rate $FL$. Hence $T=(LH/2)/(FL)=H/(2F)$, which is \eqref{eq:T} again. A flat film of the same width and height would be a rectangle with twice that area. Your estimate supplies enough material for the rectangle.

The early motion does agree with your picture. For $t\ll T$, expansion of the square root gives
\begin{equation}
h\simeq H\left(\frac{t}{2T}+\frac{t^2}{8T^2}\right)
=Ft\left(1+\frac{t}{4T}\right),
\end{equation}
because $H/(2T)=F$. The top starts at the flat-film rate and accelerates as it narrows. For nearly vertical facets $T$ tends to infinity, and at any fixed time $h$ tends to $Ft$, as it should for a crystal of constant width.

\section{A numerical case}

\textbf{Q.} Put numbers in, and say what sort of process they describe.

\textbf{A.} Take selective-area metal-organic vapour phase epitaxy of a cubic semiconductor on a $(001)$ surface. The stripe runs along a $\langle110\rangle$ direction and is bounded by $\{111\}$ facets. In a zincblende compound the two in-plane directions are not equivalent: one gives two cation-terminated (A) facets, the other two anion-terminated (B) facets, and whether they stay stationary must be checked for the polarity at hand. The normal of such a facet has a horizontal component $\sqrt2$ for a vertical component $1$, so $\tan a=\sqrt2=1.4142$ and $a=54.74^\circ$. I choose $L=2000$ nm and $F=20$ nm/min, which are rough typical values. Then
\begin{align}
H&=\frac{2000\times1.4142}{2}\ \mathrm{nm}=1414\ \mathrm{nm},\\
T&=\frac{2000\times1.4142}{4\times20}\ \mathrm{min}=35.4\ \mathrm{min},
\end{align}
or about $2120$ s. The flat-film estimate $H/F$ would be $70.7$ min.

At half the closure time, $17.7$ min, the height is $H(1-1/\sqrt2)=414$ nm. This is 29\% of the peak height, although half the material is already in place: the lower part of the triangle is the wider part. The top is then $L/\sqrt2=1414$ nm wide and rises at $20\sqrt2=28.3$ nm/min. That this width equals $H$ is a coincidence of $\tan a=\sqrt2$.

\section{Material lost from the facets}

\textbf{Q.} You have assumed two things at once, stationary facets and complete transfer. Suppose the facets are stationary because material simply desorbs from them. Does \eqref{eq:T} survive?

\textbf{A.} No. Stationary facets alone do not fix the closure time. Let a constant fraction $p$ of the facet arrivals reach the top, while the rest desorbs. The division of the supply now matters, and I take it to follow projected width: $Fw$ lands on the top and $F(L-w)$ on the facets. The balance becomes
\begin{equation}
w\frac{dh}{dt}=F\,[w+p(L-w)]. \label{eq:partial}
\end{equation}
From \eqref{eq:width}, $dh=-(\tan a/2)\,dw$. Set $u=w/L$ and $q=1-p$, so that the bracket equals $L(p+qu)$. As time runs, $u$ falls from 1 to 0. Reversing the limits removes the minus sign:
\begin{equation}
T_p=\frac{L\tan a}{2F}\int_0^1\frac{u\,du}{p+qu}
=2T\int_0^1\frac{u\,du}{p+qu}.
\end{equation}
For $0<p<1$, write $u/(p+qu)=[1-p/(p+qu)]/q$. Since $p+q=1$,
\begin{align}
T_p&=2T\left[\frac1q-\frac{p}{q^2}\ln\frac{p+q}{p}\right]\nonumber\\
&=2T\,\frac{1-p+p\ln p}{(1-p)^2}. \label{eq:Tp}
\end{align}

\textbf{Q.} Both ends of that formula look delicate. What are the limits?

\textbf{A.} As $p\to0$, $p\ln p\to0$ and $T_p\to2T$. This is your original estimate: with no transfer, \eqref{eq:partial} reduces to $dh/dt=F$. Near $p=1$, use $\ln(1-q)=-q-q^2/2-q^3/3-\dots$, which gives
\begin{equation}
p\ln p=-q+\frac{q^2}{2}+\frac{q^3}{6}+\dots,\qquad
T_p\simeq T\left(1+\frac q3\right).
\end{equation}
A small loss $q$ from the facets thus delays closure by the relative amount $q/3$. The integrand decreases with $p$ for $0<u<1$, so $T_p$ lies between $T$ and $2T$ for every constant $p$ between 1 and 0.

In the example, $p=0.9$ gives $36.6$ min, a delay of 3.5\% relative to $T$. For $p=0.5$,
\begin{equation}
T_{0.5}=70.71\times\frac{0.5-0.3466}{0.25}\ \mathrm{min}=43.4\ \mathrm{min}.
\end{equation}
As a test, the crystal was filled row by row with randomly arriving parcels, using the same $L$, $F$, $a$ and $p$. One run each gave $36.6$ min for $p=0.9$, $43.5$ min for $p=0.5$ and $70.2$ min for $p=0$. With complete transfer the same procedure gave $35.4$ min; there every parcel is kept, so it only counts the cells of the triangle. The scatter between runs is about $0.5$ min at $p=0$ and under $0.1$ min for $p\ge0.5$. The procedure shares the assumptions of the model, so it checks the integration and not the physics.

A constant $p$ is itself a simplification. If desorption competes with migration, material has farther to travel as the facet lengthens, and $p$ falls during growth. For diffusion along a facet of length $\ell=h/\sin a$ with desorption length $\lambda$, a reflecting foot and a top that takes up all it receives, $p=\tanh(\ell/\lambda)/(\ell/\lambda)$. The final facet length is $1732$ nm, and \eqref{eq:partial} then gives $43.3$ min for $\lambda=500$ nm and $36.2$ min for $\lambda=2000$ nm. These values need a top that holds adatoms much more strongly than the facet does: with a migration length of $1000$ nm on the top, a density ratio of 10 across the edge still gives $62$ and $37.7$ min, and a ratio of 100 gives $45.2$ and $36.3$ min. A top with the long migration length required for flatness is otherwise not a perfect sink. With equal diffusivities, an adatom density continuous across the edge and a migration length of $1000$ nm on the top, steady diffusion on both surfaces gives $51$ min for $\lambda=2000$ nm and about $220$ min for $\lambda=500$ nm. In the second case the net flow runs from the top to the facets, the effective $p$ is negative, and $2T$ is no longer an upper bound. The edges then grow up to 25\% slower than the centre, so the top is no longer flat and this time, taken from the mean top rate, is only indicative. The balance also treats desorbed material as lost. In a dense array fed through a gas it can return to the top. If the facets reject everything, gas transport in series with uptake on the top gives $dh/dt=F(1+\beta)/(1+\beta u)$ and the time $T(2+\beta)/(1+\beta)$, which is close to $T$ for $\beta\gg1$ and close to $2T$ for $\beta\ll1$.

\section{Facets that advance}

\textbf{Q.} Real facets may also grow slowly. Surely a small facet rate changes little?

\textbf{A.} A small one does, but there is a threshold. Let each facet advance along its normal at a constant rate $R$, with its foot moving over the mask and its angle unchanged. The normal has horizontal component $\sin a$, so the plane shifts sideways by $Rt/\sin a$. The base becomes
\begin{equation}
B=L+\frac{2Rt}{\sin a}.
\end{equation}
I assume that the bare mask supplies nothing, that the widened crystal catches flux over its whole width $B$, and that material not used by the facets reaches the top. The cross-section deposited by time $t$ is
\begin{equation}
A=\int_0^tFB\,dt'=F\left(Lt+\frac{Rt^2}{\sin a}\right).
\end{equation}
The crystal is a triangle of base $B$ with a small triangle of base $w$ missing at the top. Therefore $A=(B^2-w^2)\tan a/4$, or
\begin{equation}
w^2=B^2-\frac{4A}{\tan a}.
\end{equation}
Define $x=t/T$ and $e=R/(2F\cos a)$. With $t=xL\tan a/(4F)$, one finds $2Rt/(L\sin a)=ex$. Hence $B=L(1+ex)$ and $4A/(L^2\tan a)=x+ex^2/2$, so that
\begin{align}
\frac{w^2}{L^2}&=(1+ex)^2-x-\frac{e x^2}{2}\nonumber\\
&=1-(1-2e)\left(x+\frac{e x^2}{2}\right). \label{eq:moving}
\end{align}
For $0<e<1/2$, put $s=\sqrt{1-2e}$. Closure requires $ex^2/2+x-1/s^2=0$. The positive root is
\begin{equation}
x=\frac{-1+\sqrt{1+2e/s^2}}{e}
=\frac{1-s}{es}=\frac{2}{s(1+s)}. \label{eq:xmove}
\end{equation}
The second form uses $s^2+2e=1$, and the third uses $2e=(1-s)(1+s)$. For small $e$ the result is $x\simeq1+3e/2$, which returns to $T$ when the facets stop.

\textbf{Q.} What happens at $e=1/2$?

\textbf{A.} There $R=F\cos a$, and \eqref{eq:moving} gives $w=L$ at all times. Each unit of projected facet width receives $F$ and consumes $R/\cos a$. At the threshold these are equal, so the facets pass nothing on. For larger $R$ they draw material from the top's share, and \eqref{eq:moving} shows that the top widens. Within this model it closes only if $R<F\cos a$. The threshold relies on the supply $FB$, which describes vertical arrivals, and on the mask supplying nothing: if material is collected from a distance $c$ on each side, the top closes even at $R=F\cos a$, after the time $TL/(2c)$.

In the example the threshold is $11.55$ nm/min. An assumed facet rate of $1$ nm/min gives $e=1/(2\times11.55)=0.0433$ and $s=0.956$. Equation \eqref{eq:xmove} then gives $x=1.070$, so closure takes $37.8$ min, a delay of 7.0\%. A facet rate of 5\% of $F$ is therefore not negligible if the time is wanted to a few per cent. These numbers change with the supply law. If the supply per stripe stays at $FL$, as in a transport-limited dense array, then $w^2/L^2=(1+ex)^2-x$, closure needs $e\le1/4$, the threshold halves to $5.77$ nm/min, and $R=1$ nm/min gives $38.8$ min. If the uptake follows the true surface area, the threshold rises to about $19$ nm/min.

\section{The last moments}

\textbf{Q.} Your top rate in \eqref{eq:history} becomes infinite at closure. Does that not invalidate the whole calculation?

\textbf{A.} It invalidates the last moments, and their contribution can be estimated. Suppose the top can rise no faster than $mF$, with $m>1$, and that surplus material desorbs. The limit is reached when $w=L/m$, at time $T(1-1/m^2)$ by \eqref{eq:history}. The remaining height is $(L/m)\tan a/2=H/m$, and it is covered at the rate $mF$. With $H/F=2T$,
\begin{equation}
T_m=T\left(1-\frac1{m^2}\right)+\frac{H}{m^2F}
=T\left(1+\frac1{m^2}\right).
\end{equation}
For an assumed limit of $200$ nm/min, $m=10$. The limit takes effect when the top is $200$ nm wide, and closure occurs at $35.7$ min, 1.0\% late. The small term $1/m^2$ belongs to an abrupt limit. If the rate approaches $mF$ gradually, as $mF/[1+(m-1)w/L]$ for gas transport in series with linear uptake on the top, the slowing acts over the whole growth and the time is $T(1+1/m)$, or $38.9$ min, 10\% late. If the surplus is instead incorporated on the facets, they are no longer stationary and this estimate does not apply. After closure there is no top left to receive material, so the model ends there.

\section{Comparison with a real process}

\textbf{Q.} Which assumption would worry you most in a real reactor?

\textbf{A.} Once the facets are known and nearly stationary, the supply and the transfer fraction $p$, which spans a factor of two for $0\le p\le1$ and more if the top loses material to the facets. The choice of facet affects both shape and time. A real mask can deliver material to the window. If everything landing within a distance $c$ on each side is captured, and $F$ is the rate on an unmasked wafer, the supplied area per unit time becomes $F(L+2c)$. The time changes to $TL/(L+2c)$. For $c=100$ nm this is $35.36\times2000/2200=32.1$ min, or 9.1\% less than $T$. That distance is an assumed allowance for migration on the mask. Collection through the gas can reach much farther, and already at $c=L/2$ the formula halves the time. With wide masks, $F$ should therefore be measured in the same mask pattern; the collected material is then already included and must not be counted again. Such a measurement fixes only the initial supply. If the uptake follows the true surface area, $F[w+(L-w)/\cos a]$, the balance is \eqref{eq:partial} with $p$ replaced by $1/\cos a=\sqrt3$. The same integral then gives $0.82\,T$, or $29.0$ min.

\textbf{Q.} And if the facets are not the ones you expected?

\textbf{A.} The normal of a $\{113\}$ facet has a vertical component $3$ for a horizontal component $\sqrt2$. Its angle is $25.24^\circ$, and its tangent is one third of the $\{111\}$ value. With $L$ and $F$ held fixed, both $H$ and $T$ fall to one third, and closure takes $11.8$ min. At constant supply the choice of facet alone changes the time by a factor of three; with uptake following the true surface area the times are $29.0$ and $11.4$ min, a factor of 2.5. A cross-section that shows the facet angle is thus worth having before a time is predicted. If both kinds of facet appear together, the single angle in \eqref{eq:width} no longer describes the shape.

The starting time matters too. Filling a window in a mask $50$ nm thick at the flat-film rate takes $50/20=2.5$ min, or 7.1\% of $T$. This must be added if the clock starts when the supply is opened, provided that no facets form inside the window.

The estimates for loss, facet growth, limited top rate and mask supply were each made with the other three effects left out. Their percentages are not a combined error bar, since the effects can act together and depend on the same growth conditions. The inputs for constant $p$, $R$, $m$ and $c$ are listed in the numerical output; the cases with surface diffusion lengths, with uptake by surface area, with gas transport in series, with a fixed supply to advancing facets and with mask supply at the threshold are given only in the text.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough typical values)
window width L = 2000 nm
supplied thickness rate F = 20.0 nm/min
{111} facet angle a = 54.74 degrees
tan a = 1.4142
IDEAL CLOSURE
closure time T = 35.36 min = 2121 s
peak height H = 1414.2 nm
final cross-section = 1414214 nm^2
supplied cross-section per time = 40000 nm^2/min
simulated closure time = 35.36 min
half time = 17.68 min
height at half time = 414.2 nm
top width at half time = 1414.2 nm
top rate at half time = 28.28 nm/min
INCOMPLETE TRANSFER
p = 0.9: time = 36.60 min, change = 3.5 %
p = 0.9: simulated time = 36.61 min
p = 0.5: time = 43.40 min, change = 22.7 %
p = 0.5: simulated time = 43.54 min
p = 0.0: time = 70.71 min, change = 100.0 %
p = 0.0: simulated time = 70.16 min
MOVING FACETS
assumed facet rate R = 1.00 nm/min
parameter e = 0.0433
closure time = 37.83 min, change = 7.0 %
limiting facet rate F cos a = 11.55 nm/min
LIMITED TOP RATE
assumed largest top rate = 200 nm/min
top width when limit is reached = 200 nm
closure time = 35.71 min, change = 1.0 %
MASK COLLECTION
assumed collection distance c = 100 nm
closure time = 32.14 min, change = -9.1 %
simulated closure time = 32.09 min
WINDOW FILLING AND OTHER FACETS
assumed mask thickness = 50 nm
added filling time = 2.50 min
filling time / T = 7.1 %
{113} facet angle = 25.24 degrees
{113} closure time = 11.79 min, change = -66.7 %
\end{verbatim}
